# Why disiloxane's Si-O-Si angle is wide and soft

Before a disiloxane calculation is used to fix a bending parameter, one must decide whether a single optimized Si-O-Si angle is enough. It is not. The energy changes by about one millihartree (mEh) over some forty degrees. In a Hartree-Fock calculation, relaxing the Si-O length by a few hundredths of a bohr reverses the order of a bent and the linear form, and correlation shifts the balance by a comparable amount. The sound choice is a bending curve with relaxed Si-O lengths, used as a curve.

In the main partition used below, the wide, soft angle results from large energy changes that nearly cancel. Mixing oxygen 2s character into a lone pair favours bending, and several other terms resist it. How much of the resistance is called lone-pair donation depends on how an oxygen orbital is defined, and one reasonable change of definition shrinks that contribution about tenfold at 140° and reverses its sign at 110°.

## How large the effect is

The numbers below are for disiloxane, H$_3$Si-O-SiH$_3$, with Si-O fixed at 3.10 bohr, Si-H at 2.80 bohr and tetrahedral silyl groups. Each silyl group keeps one hydrogen in the molecular plane, on the outer side of the Si-O-Si angle. The method is density-fitted Hartree-Fock (HF). Silicon and oxygen carry the def2-TZVP basis without f functions, and hydrogen the s functions of def2-SVP. Frozen-core second-order perturbation theory (MP2) estimates the missing correlation. Energies are relative to the linear molecule, in mEh; "blocked" is an HF curve without lone-pair donation, defined below.

| angle | HF | MP2 | blocked |
|---|---|---|---|
| 180° | 0 | 0 | 0 |
| 158° | −0.52 | −0.55 | −5.16 |
| 140° | −0.42 | −0.94 | −13.12 |
| 125° | 2.78 | 0.96 | −16.46 |
| 110° | 14.22 | 9.65 | −9.44 |

A polynomial in $(\pi-\theta)^2$ through the five points gives minima at 149° for HF and 143° for MP2. The barriers to linearity are 0.71 mEh and 0.97 mEh; the latter is 2.6 kJ/mol. Closing the angle from the minimum to 110° costs about eleven times as much in MP2. The potential is flat on the wide side and steep on the narrow side.

## What hybridization and donation should do

Place oxygen at the origin, with unit vectors $\mathbf u_1,\mathbf u_2$ along the two bonds and $\mathbf u_1\cdot\mathbf u_2=\cos\theta$. Let two equivalent, orthogonal oxygen hybrids point along the bonds, each with s fraction $a$:

$$h_i=\sqrt a\,s+\sqrt{1-a}\,\mathbf p\cdot\mathbf u_i .$$

Since s and p are orthogonal, the overlap of the hybrids is

$$a+(1-a)\cos\theta=0,\qquad a=\frac{-\cos\theta}{1-\cos\theta}.$$

This needs $90^\circ\le\theta\le180^\circ$. The in-plane valence space holds one s orbital in total, so the third orbital, the in-plane lone pair, has s fraction

$$f=1-2a=\frac{1+\cos\theta}{1-\cos\theta}=\cot^2\frac{\theta}{2}.$$

At 180° the lone pair is pure p; at 90° it is pure s. The second lone pair, perpendicular to the molecular plane, is a p orbital at every angle.

A silyl group offers acceptors of π symmetry about its Si-O axis: Si-H antibonding combinations with some silicon d character. The p part of the in-plane lone pair lies along the bisector of the angle. Its component perpendicular to one bond has amplitude $\sin(\theta/2)$. If a fully aligned p orbital couples to one acceptor with strength $V$, the squared coupling is

$$v^2=V^2(1-f)\sin^2\frac{\theta}{2}
=V^2\left(\sin^2\frac{\theta}{2}-\cos^2\frac{\theta}{2}\right)
=-V^2\cos\theta .$$

Let the acceptors lie an energy $\Delta$ above the lone pair, with $\Delta$ independent of angle, $V\ll\Delta$ and overlap neglected. Second-order perturbation theory lowers each electron by $v^2/\Delta$ per acceptor. Two electrons and two silyl groups give a factor of four. With $W=4V^2/\Delta$, the in-plane pair gains $-W\cos\theta$ and the out-of-plane pair gains $W$, so

$$E_{\rm don}=-W(1-\cos\theta),\qquad
E_{\rm don}(\theta)-E_{\rm don}(\pi)=W(1+\cos\theta).$$

Write $\delta=\pi-\theta$. Near linearity $1+\cos\theta=1-\cos\delta\approx\delta^2/2$, so in this model donation adds a restoring curvature $W$. If everything else contributes $-K$, the net curvature is $W-K$. A soft angle requires these to be close, not small.

## Separating the terms in the molecule

Orthogonal atomic orbitals were built by the meta-Löwdin procedure, which orthogonalizes core, valence and outer functions by class. The lone pairs are highly occupied eigenvectors of the oxygen block of the HF density, excluding 1s. The in-plane one is followed continuously from the linear p orbital. Each lone pair is then held doubly occupied in that form, while the other 19 electron pairs are reoptimized in the space orthogonal to both. The rise above the full HF energy is the blocking cost, and $E_{\rm don}$ is minus that cost. The lone-pair shapes are not reoptimized, so the cost is an upper estimate for orbitals confined to this oxygen space.

A second calculation also holds the in-plane pair at its linear p form. Releasing it to the hybrid appropriate to the angle gives $E_{\rm hyb}$. The classical Coulomb energy between the silyl groups is

$$E_{\rm es}=\sum_{a\in A,\,b\in B}\frac{Z_aZ_b}{R_{ab}}
-{\rm tr}(D_AV_B)-{\rm tr}(D_BV_A)+{\rm tr}(D_AJ[D_B]).$$

Here $D_A$ and $D_B$ are the electron densities assigned to the two groups, $V_A$ and $V_B$ are the attractive potentials of their nuclei, taken positive, and $J$ is the Coulomb potential of a density. The densities come from the calculation with the p-type lone pair. The remainder, $E_{\rm rest}$, contains σ bonding, exchange repulsion and oxygen-silyl electrostatics.

Relative to linearity, the HF energy at 140° is, in mEh,

$$\underbrace{2.82}_{\rm silyl\ Coulomb}+\underbrace{23.59}_{\rm rest}
-\underbrace{39.53}_{\rm rehybridization}+\underbrace{12.70}_{\rm donation}=-0.42 .$$

At 110° it is

$$3.73+90.21-103.38+23.66=14.22 .$$

**Rehybridization** is the bending term when counted from the linear molecule. The lone pair's s fraction grows from zero to 0.16 at 140° and 0.35 at 110°. The large values of rehybridization and rest belong together: holding the lone pair in pure p form while the molecule bends raises the energy, and releasing it more than recovers that rise. Their sum is −15.9 mEh at 140° and −13.2 mEh at 110°, and is more informative than either alone.

The reference matters. The release energy is zero at the angle where the hybrid was frozen. Had a bent hybrid been the reference, any gain on going to linearity would have been booked as rehybridization that opens the angle. The statement "sp hybridization makes the angle wide" therefore does not identify a cause until the reference is given.

**Electrostatic repulsion** between the silyl groups, as assigned here, opens the angle, but by only 2.8 mEh at 140° and 3.7 mEh at 110°. It is the smallest of the four terms, yet larger than the barrier, so it cannot be dropped when the barrier is discussed. Like donation, it depends on definition: another assignment of the density to atoms can change its size and even its sign. At 140° a symmetric Löwdin partition of the same density gives 23 mEh, and for the full HF density the meta-Löwdin and Mulliken partitions give +2.0 and −2.4 mEh, so its rank among the four terms holds only for this assignment. Atomic point charges give 3.1 and 11.6 mEh. They serve at 140° and overstate the change threefold at 110°, where the silicon atoms are 5.1 bohr apart instead of 6.2. Point charges omit the interpenetration of the clouds and the atomic dipoles; the calculation does not divide the error between these.

**Donation**, with these orthogonal orbitals, opens the angle. Blocking it moves the HF minimum from 149° to about 126°. The points at 158°, where $\delta^2=0.147$, show the cancellation behind the softness. The average curvature $2\Delta E/\delta^2$ is −70 mEh/rad$^2$ for the blocked curve. Donation contributes $2(5.16-0.52)/0.147=+63$, leaving −7. Nine tenths of the bending tendency is cancelled.

## How far the simple donation law holds

Blocking one lone pair at a time tests the geometric argument. At linearity each costs 83.1 mEh, as the threefold symmetry of the linear molecule requires. The ratio of in-plane to out-of-plane cost then falls to 0.85 at 140° and 0.67 at 110°. The law $-\cos\theta$ predicts 0.77 and 0.34. The direction is right, but the loss of donation is much too large: with $W=83.1$ mEh the predicted change at 110° is $83.1(1-0.342)=55$ mEh, against 24 computed.

One candidate is the s fraction, which differs from that of ideal hybrids. With the computed value, $(1-f)\sin^2(\theta/2)$ at 110° is $0.653\times0.671=0.44$ rather than 0.34, which closes part of the gap. At 140°, however, the computed s fraction is larger than the ideal one, and the same correction gives $0.838\times0.883=0.74$ rather than 0.77, further from the computed 0.85. The s fraction therefore does not explain the discrepancy over the whole range.

Strong coupling is a second candidate. The lone pair couples to one symmetric combination of the two acceptors with strength $g=\sqrt2\,v$. Diagonalizing this two-level problem lowers each electron by

$$\epsilon=\frac{\sqrt{\Delta^2+4g^2}-\Delta}{2}.$$

For $g\ll\Delta$ this is $g^2/\Delta=2v^2/\Delta$, as before. For $g\gg\Delta$ it tends to $g$, and the ratio would become $\sqrt{-\cos\theta}$, or 0.58 at 110°. The molecule is near the first limit. Its lone-pair occupation at linearity is 1.877, so the acceptor weight is $(2-1.877)/2=0.06$. In the two-level model this weight means $g/\Delta\approx0.27$, and saturation raises the ratio at 110° only from 0.34 to 0.36. The remaining discrepancy is unexplained here. A plausible contribution is that the constraint also blocks mixing of the in-plane pair with σ-type silyl orbitals, which the model omits.

## The result that depends on definition

Orthogonal oxygen orbitals have tails on neighbouring atoms. A stricter choice deletes those tails, keeps only basis functions centred on oxygen, and renormalizes the lone pairs. The blocking costs become 38.8 mEh at 180°, 38.1 at 158°, 37.7 at 140° and 44.1 at 110°. At 158° and 140° donation still favours linearity, but by only 0.7 and 1.1 mEh instead of 4.6 and 12.7. At 110° the sign reverses: donation favours the 110° structure by 5.3 mEh, where the orthogonal definition disfavoured it by 23.7 mEh.

The total HF energy is the same in both analyses; only the labels have moved. With orthogonal orbitals, part of the energy associated with overlap between oxygen and silyl functions can enter the blocking cost. The strict orbitals divide it differently, and neither set was reoptimized under its constraint. These data therefore do not establish, independently of definition, that donation into silyl antibonds causes the wide angle. They show that letting the lone pairs spread beyond oxygen favours a wider angle strongly in the orthogonal partition; in the strict one the preference is weak at 158° and 140° and reversed at 110°. The cancellation between that partition's blocked curve and its donation term has the same qualification.

## What can move the minimum

Correlation lowers the 110° structure by 4.6 mEh relative to linearity and moves the rigid-arm minimum inward by about five degrees. In HF, relaxing the Si-O length acts the other way. Parabolas through three lengths give HF optima of 3.04 bohr at 180° and 3.07 bohr at 140°. The difference $E(180^\circ)-E(140^\circ)$ changes from +0.42 to −0.43 mEh: with relaxed bonds, HF puts the linear form below the 140° form. This comparison does not locate the relaxed minimum, since other angles were not relaxed.

The shift of −0.85 mEh is nearly as large as the MP2 barrier. It cannot simply be added to the MP2 difference, because it depends on the optimal bond length and the stretching curvature, which were not computed with MP2. The rigid barrier of 2.6 kJ/mol should thus be read as a scale. Larger bases, higher-order correlation and relaxation of the silyl groups remain untreated.

For the real molecule, the angle is roughly 140° to 150° and the barrier is of order 1 kJ/mol. The rigid MP2 angle falls in that range, while its barrier looks high. In HF, fixing the Si-O length is a serious approximation: relaxing it moves the energy difference between 180° and 140° by 2.2 kJ/mol. The corresponding MP2 change was not computed. Agreement in the angle is therefore weak evidence for the model. In silicones and silica, substituents, rings and packing add forces absent here, so these parameters should not be transferred without a new scan.

## What to do in practice

Scan from about 110° to 180°, relaxing at least Si-O at every angle. Include polarization functions and correlation, and repeat selected points in a larger basis. A change of 1 mEh matters here, although it would be minor for many bond energies.

Do not fit a single harmonic well if the molecule can approach linearity. An even polynomial in $\delta$ is a convenient fit for one bending direction. It is not required by symmetry when the silyl groups are held fixed: in the eclipsed linear form used here, bending towards the in-plane hydrogens costs more than bending away from them, in HF by a negligible amount at 158° and by 0.14 mEh at 140°. The simplest bent form is

$$E=-A\delta^2+B\delta^4 .$$

Setting $dE/d\delta=-2A\delta+4B\delta^3=0$ gives $\delta_0^2=A/(2B)$. The barrier is $A\delta_0^2-B\delta_0^4=A\delta_0^2/2$, and the curvature at the minimum is $-2A+12B\delta_0^2=4A$. The rigid MP2 values $\delta_0=0.642$ rad and 0.973 mEh give $A=4.7$ mEh/rad$^2$ and $B=5.7$ mEh/rad$^4$. The predicted stiffness is 19 mEh/rad$^2$, against 21 from the interpolated curve. At 110° the form gives 5.7 mEh instead of 9.6, so the steep side needs further terms.

Compare averages with averages. At 300 K, $k_BT=0.95$ mEh, about equal to the rigid barrier. A classical average over the rigid MP2 curve between 110° and 180°, with weight $\sin\theta\,e^{-E/k_BT}$, gives 144° with a standard deviation of 11°. The factor $\sin\theta$ counts orientations and vanishes at linearity, so an average angle below 180° does not prove a bent minimum. Treating each silyl group as a point mass on a stiff Si-O arm gives a harmonic bending quantum of 0.52 mEh, about half of $k_BT$; precise averages therefore need quantum bending states.

To judge a substituent, compare complete relaxed curves for the two molecules. A donation energy can help to interpret the difference if the orbital definition and reference angle are stated and a second definition gives the same sign. For disiloxane the two definitions used here agree in sign at 158° and 140° but differ in size by a factor of about 7 to 12, and at 110° they disagree in sign.
